**Weak-field Hall peak of two hole bands at fixed total density**

For light and heavy hole bands with mobility ratio $b=\mu_l/\mu_h$ and fixed total density $p$, the normalized Hall coefficient $epR_H$ peaks at $(1+b)^2/(4b)$, where both bands conduct equally. The program solves the force balance of all carriers as a conductivity tensor, inverts it, and asserts that its numerical maximum has this height and position for five values of $b$ on both sides of one. It also asserts the finite-field formula at equal conduction, the recovery of $b$ from the peak, and the Hall-factor formula against a sum over energies and ellipsoidal valleys. For rough parameters in the regime of p-type PbTe ($b=6$, $p=10^{19}\ \mathrm{cm^{-3}}$), the output gives a peak of 2.04 at 361 K, the temperature of equal conduction. A mobility ratio that grows as $T^{1/2}$ moves the peak to 388 K, and a nonparabolic light band moves equal conduction to 387 K. For parabolic bands with acoustic-phonon scattering and L-valley anisotropy, the rise over the cold Hall coefficient is 2.40, from which $b$ would be misread as 7.5. Interband scattering, anisotropy of the heavy band and temperature-dependent masses are not included.

## Verification by program

```python
# Result under test: two isotropic hole bands share a fixed density p.
# With mobility ratio b = mu_light/mu_heavy, the weak-field value of
# rho = e*p*R_H peaks at (1+b)^2/(4b), where both bands conduct equally.
# f = light-band share of the conductivity; R_H = E_y/(j_x B), B along z.
# Reference side: solve v = mu(E + v x B) for all carriers, add the
# conductivity tensors, invert. Internal units are SI unless named otherwise.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

e, kB, h, m0 = const.e, const.k, const.h, const.m_e
I3 = np.eye(3)
CROSS_Z = np.array([[0., 1., 0.], [-1., 0., 0.], [0., 0., 0.]])
B_WEAK = 1e-3


def transport(carriers, B=B_WEAK):
    """carriers: (charge sign, density, scalar or tensor mobility).
    Returns Hall coefficient and longitudinal conductivity."""
    sigma = np.zeros((3, 3))
    for sign, density, mobility in carriers:
        M = mobility * I3 if np.isscalar(mobility) else mobility
        velocity_response = np.linalg.solve(I3 - sign * B * M @ CROSS_Z, sign * M)
        sigma += e * sign * density * velocity_response
    resistivity = np.linalg.inv(sigma)
    return resistivity[1, 0] / B, sigma[0, 0]


# Rough typical parameters in the regime of p-type PbTe
p = 1e25
mu_l, mu_h = 0.03, 0.005
b = mu_l / mu_h
mass_l, mass_h = 0.36, 2.0
offset_0, offset_slope = 0.17, 4e-4      # eV, eV/K
gap_0, gap_slope = 0.19, 4e-4            # eV, eV/K
valley_mass_ratio = 10.0
b_exponent = 0.5


def rho_share(x, ratio, B=B_WEAK):
    """Normalized Hall coefficient for light density fraction x."""
    return e * p * transport([(1, p * x, ratio * mu_h),
                              (1, p * (1 - x), mu_h)], B)[0]


def peak_value(ratio):
    return (1 + ratio)**2 / (4 * ratio)


# Peak height and position, for ratios on both sides of one
for ratio in (0.2, 0.5, 2.0, 6.0, 15.0):
    best = minimize_scalar(lambda x: -rho_share(x, ratio), bounds=(0, 1),
                           method="bounded", options={"xatol": 1e-8})
    x = best.x
    share = x * ratio / (x * ratio + 1 - x)
    assert abs(-best.fun / peak_value(ratio) - 1) < 1e-6
    assert abs(x - 1 / (1 + ratio)) < 1e-4 and abs(share - 0.5) < 3e-4
    for x in (0.03, 0.3, 0.8):
        share = x * ratio / (x * ratio + 1 - x)
        direct = rho_share(x, ratio)
        weak = (x * ratio**2 + 1 - x) / (x * ratio + 1 - x)**2
        by_share = 1 + share * (1 - share) * (ratio - 1)**2 / ratio
        assert abs(direct - weak) < 1e-6 and abs(direct - by_share) < 1e-6
assert max(abs(rho_share(x, 1.0) - 1) for x in (0.1, 0.5, 0.9)) < 1e-8

x_peak = 1 / (1 + b)
R_peak, sigma_peak = transport([(1, p * x_peak, mu_l), (1, p * (1 - x_peak), mu_h)])
rho_peak = e * p * R_peak
b_inverse = 2 * rho_peak - 1 + 2 * np.sqrt(rho_peak * (rho_peak - 1))
assert abs(b_inverse / b - 1) < 1e-6
assert abs(R_peak * sigma_peak / ((mu_l + mu_h) / 2) - 1) < 1e-6
assert abs(sigma_peak / (2 * e * p * mu_l * mu_h / (mu_l + mu_h)) - 1) < 1e-6

# Finite field at equal conduction
for B in (1.0, 20.0, 200.0):
    beta2 = mu_l * mu_h * B**2
    formula = (1 + beta2) / (1 / peak_value(b) + beta2)
    assert abs(rho_share(x_peak, b, B) - formula) < 1e-8
assert abs(rho_share(x_peak, b, 1e4) - 1) < 1e-3
drop_1T = 1 - rho_share(x_peak, b, 1.0) / rho_peak
B_one_percent = brentq(lambda B: rho_share(x_peak, b, B) / rho_peak - 0.99, 0.1, 50)


def band_density(eta, T, mass, kane=0.0, points=1001):
    """Fermi-Dirac density; energy/kT = u^2, kane = kT/gap or zero."""
    u = np.linspace(0, 8, points)
    energy = u**2
    states = 2 * (2 * np.pi * mass * m0 * kB * T / h**2)**1.5
    dos = np.sqrt(1 + kane * energy) * (1 + 2 * kane * energy)
    integrand = 2 * u**2 * dos * expit(eta - energy)
    return states * 2 / np.sqrt(np.pi) * np.trapezoid(integrand, u) \
        if hasattr(np, "trapezoid") else \
        states * 2 / np.sqrt(np.pi) * np.trapz(integrand, u)


def offset(T):
    return offset_0 - offset_slope * T


def gap(T):
    return gap_0 + gap_slope * T


def filling(T, nonparabolic=False, points=1001):
    """Light density, heavy density and their reduced Fermi energies."""
    kT = kB * T / e
    kane = kT / gap(T) if nonparabolic else 0.0
    shift = offset(T) / kT

    def excess(eta):
        return (band_density(eta, T, mass_l, kane, points)
                + band_density(eta - shift, T, mass_h, 0.0, points)) / p - 1
    eta = brentq(excess, -20, 20, xtol=1e-12)
    return (band_density(eta, T, mass_l, kane, points),
            band_density(eta - shift, T, mass_h, 0.0, points), eta, eta - shift)


def rho_T(T, ratio=b):
    light, heavy = filling(T)[:2]
    return e * p * transport([(1, light, ratio * mu_h), (1, heavy, mu_h)])[0]


def share_T(T, ratio=b):
    light, heavy = filling(T)[:2]
    return light * ratio / (light * ratio + heavy)


def equal_T(nonparabolic=False, points=1001):
    def imbalance(T):
        light, heavy = filling(T, nonparabolic, points)[:2]
        return (light * mu_l - heavy * mu_h) / (p * mu_h)
    return brentq(imbalance, 250, 500, xtol=1e-10)


T_equal = equal_T()
sweep = minimize_scalar(lambda T: -rho_T(T), bounds=(250, 500),
                        method="bounded", options={"xatol": 1e-5})
T_peak = sweep.x
grid_shift = abs(equal_T(points=2001) - T_equal)
assert abs(T_peak - T_equal) < 0.05 and grid_shift < 1e-4
assert abs(-sweep.fun - peak_value(b)) < 1e-6
# Scaling both mobilities together leaves the Hall coefficient unchanged
light_eq, heavy_eq, eta_l, eta_h = filling(T_equal)
scaled = transport([(1, light_eq, 0.7 * mu_l), (1, heavy_eq, 0.7 * mu_h)])[0]
assert abs(scaled / R_peak - 1) < 1e-6

T_kane = equal_T(nonparabolic=True)
assert T_kane > T_equal


def drifting_b(T):
    return b * (T / T_equal)**b_exponent


drift = minimize_scalar(lambda T: -rho_T(T, drifting_b(T)), bounds=(250, 500),
                        method="bounded", options={"xatol": 1e-5})
share_drift = share_T(drift.x, drifting_b(drift.x))
assert share_drift < 0.5 and drift.x > T_equal

# Minority electrons, given the light-hole mobility and mass
assert transport([(-1, p, mu_l)])[0] < 0
electron_eta = -eta_l - gap(T_equal) * e / (kB * T_equal)
electrons = band_density(electron_eta, T_equal, mass_l)
R_electrons = transport([(1, light_eq, mu_l), (1, heavy_eq, mu_h),
                         (-1, electrons, mu_l)])[0]
electron_change = R_electrons / R_peak - 1


def energy_slices(eta, count=4000):
    """Conductivity weights and relative times for acoustic scattering."""
    du = 8 / count
    u = (np.arange(count) + 0.5) * du
    occupation = expit(eta - u**2)
    weight = u**4 * occupation * (1 - occupation)
    weight /= weight.sum()
    time = 1 / u
    return weight, time / np.sum(weight * time)


def scattering_factor(eta):
    weight, time = energy_slices(eta)
    return np.sum(weight * time**2)


assert abs(scattering_factor(-15) - 3 * np.pi / 8) < 1e-4
assert abs(scattering_factor(20) - 1) < 0.01

# Four ellipsoidal valleys along the cube diagonals, mean mobility one
K = valley_mass_ratio
mu_along = 3 / (1 + 2 * K)
valleys = []
for axis in ([1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]):
    n = np.array(axis) / np.sqrt(3)
    valleys.append(mu_along * (np.outer(n, n) + K * (I3 - np.outer(n, n))))
anisotropy = e * p * transport([(1, p / 4, mu_l * M) for M in valleys])[0]
assert abs(anisotropy - 3 * K * (K + 2) / (2 * K + 1)**2) < 1e-6

scatter_l, scatter_h = scattering_factor(eta_l), scattering_factor(eta_h)
A_l, A_h = scatter_l * anisotropy, scatter_h


def rho_factors(f, factor_l, factor_h):
    return (factor_l * f * b + factor_h * (1 - f)) * (f / b + 1 - f)


# Explicit sum over energies and valleys against the Hall-factor formula
carriers = []
weights, times = energy_slices(eta_l, 200)
for w, t in zip(weights, times):
    carriers += [(1, light_eq * w / 4, mu_l * t * M) for M in valleys]
weights, times = energy_slices(eta_h, 200)
carriers += [(1, heavy_eq * w, mu_h * t) for w, t in zip(weights, times)]
explicit = e * p * transport(carriers)[0]
assert abs(explicit / rho_factors(0.5, A_l, A_h) - 1) < 1e-3


def factor_peak(factor_l, factor_h):
    best = minimize_scalar(lambda f: -rho_factors(f, factor_l, factor_h),
                           bounds=(0, 1), method="bounded",
                           options={"xatol": 1e-8})
    return best.x, -best.fun


common_f, common_height = factor_peak(1.2, 1.2)
assert abs(common_f - 0.5) < 1e-5
assert abs(common_height / peak_value(b) - 1.2) < 1e-8
f_corrected, rho_corrected = factor_peak(A_l, A_h)
assert abs(f_corrected - 0.5) > 1e-3

T_cold = 100.0
cold_l, cold_h, cold_eta, _ = filling(T_cold)
A_cold = scattering_factor(cold_eta) * anisotropy
assert cold_h / p < 0.01
rise = rho_corrected / A_cold
b_apparent = 2 * rise - 1 + 2 * np.sqrt(rise * (rise - 1))


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("total hole density", p * 1e-6, "cm^-3")
show("light mobility", mu_l * 1e4, "cm2/Vs")
show("heavy mobility", mu_h * 1e4, "cm2/Vs")
show("mobility ratio b", b)
show("light DOS mass", mass_l, "m_e")
show("heavy DOS mass", mass_h, "m_e")
show("band offset at 0 K", offset_0, "eV")
show("offset decrease per kelvin", offset_slope, "eV/K")
show("light density at peak", p * x_peak * 1e-6, "cm^-3")
show("heavy density at peak", p * (1 - x_peak) * 1e-6, "cm^-3")
show("peak e p R_H", rho_peak)
show("single-band 1/(e p)", 1e6 / (e * p), "cm3/C")
show("peak R_H", R_peak * 1e6, "cm3/C")
show("apparent density 1/(e R_H)", 1e-6 / (e * R_peak), "cm^-3")
show("peak conductivity", sigma_peak / 100, "S/cm")
show("peak Hall mobility", R_peak * sigma_peak * 1e4, "cm2/Vs")
show("b recovered from peak", b_inverse)
show("temperature of Hall peak", T_peak, "K")
show("temperature of equal conduction", T_equal, "K")
show("grid-doubling temperature shift", grid_shift, "K", 2)
show("band offset at peak", offset(T_equal) * 1000, "meV")
for T in (100.0, 300.0, 450.0):
    print(f"at {T:.0f} K: light conduction share {share_T(T):.4f}, "
          f"e p R_H {rho_T(T):.4f}")
show("relative drop of peak at 1 T, one relaxation time per isotropic band", drop_1T, "", 3)
show("field for 1 percent drop, one relaxation time per isotropic band", B_one_percent, "T", 4)
show("gap at 0 K", gap_0, "eV")
show("gap increase per kelvin", gap_slope, "eV/K")
show("gap at peak", gap(T_equal), "eV", 4)
show("minority electron density", electrons * 1e-6, "cm^-3", 3)
show("relative R_H change from electrons", electron_change, "", 3)
show("equal-conduction T, nonparabolic light band", T_kane, "K")
show("assumed exponent of b versus T", b_exponent)
show("peak T with drifting b", drift.x, "K")
show("light conduction share there", share_drift, "", 4)
show("peak e p R_H with drifting b", -drift.fun)
show("light reduced Fermi energy at peak", eta_l, "kT", 4)
show("heavy reduced Fermi energy at peak", eta_h, "kT", 4)
show("light scattering Hall factor", scatter_l, "", 4)
show("heavy scattering Hall factor", scatter_h, "", 4)
show("L-valley mass ratio", valley_mass_ratio)
show("L-valley anisotropy factor", anisotropy, "", 4)
show("total light Hall factor at peak", A_l, "", 4)
show("light conduction share at corrected peak", f_corrected, "", 4)
show("corrected peak e p R_H", rho_corrected, "", 4)
show("heavy hole fraction at 100 K", cold_h / p, "", 3)
show("total light Hall factor at 100 K", A_cold, "", 4)
show("corrected peak over cold R_H", rise, "", 4)
show("b wrongly read from that rise", b_apparent, "", 4)
print("no test failed")
```

Running it gives:

```
total hole density: 1e+19 cm^-3
light mobility: 300 cm2/Vs
heavy mobility: 50 cm2/Vs
mobility ratio b: 6
light DOS mass: 0.36 m_e
heavy DOS mass: 2 m_e
band offset at 0 K: 0.17 eV
offset decrease per kelvin: 0.0004 eV/K
light density at peak: 1.4286e+18 cm^-3
heavy density at peak: 8.5714e+18 cm^-3
peak e p R_H: 2.0417
single-band 1/(e p): 0.62415 cm3/C
peak R_H: 1.2743 cm3/C
apparent density 1/(e R_H): 4.898e+18 cm^-3
peak conductivity: 137.33 S/cm
peak Hall mobility: 175 cm2/Vs
b recovered from peak: 6
temperature of Hall peak: 361.29 K
temperature of equal conduction: 361.29 K
grid-doubling temperature shift: 0 K
band offset at peak: 25.483 meV
at 100 K: light conduction share 1.0000, e p R_H 1.0001
at 300 K: light conduction share 0.7287, e p R_H 1.8238
at 450 K: light conduction share 0.2626, e p R_H 1.8068
relative drop of peak at 1 T, one relaxation time per isotropic band: 0.000156
field for 1 percent drop, one relaxation time per isotropic band: 8.08 T
gap at 0 K: 0.19 eV
gap increase per kelvin: 0.0004 eV/K
gap at peak: 0.3345 eV
minority electron density: 7.22e+14 cm^-3
relative R_H change from electrons: -0.000938
equal-conduction T, nonparabolic light band: 386.69 K
assumed exponent of b versus T: 0.5
peak T with drifting b: 388.27 K
light conduction share there: 0.4204
peak e p R_H with drifting b: 2.0674
light reduced Fermi energy at peak: -1.542 kT
heavy reduced Fermi energy at peak: -2.361 kT
light scattering Hall factor: 1.165
heavy scattering Hall factor: 1.172
L-valley mass ratio: 10
L-valley anisotropy factor: 0.8163
total light Hall factor at peak: 0.9508
light conduction share at corrected peak: 0.4708
corrected peak e p R_H: 2.009
heavy hole fraction at 100 K: 7.64e-05
total light Hall factor at 100 K: 0.8371
corrected peak over cold R_H: 2.4
b wrongly read from that rise: 7.465
no test failed
```
